# The Weaire–Thorpe Gap in Topologically Disordered Fourfold Networks: a numerical check

```python
"""
Result under test (Weaire-Thorpe model, four hybrids per atom, all bonded):
  if |V2| > 2|V1|, no level has |E - V1| < |V2| - 2|V1|, and exactly 2N
  levels lie below that window, for every network topology.
Symbols: N atoms; V1 coupling of two hybrids on one atom; V2 coupling of the
two hybrids in a bond; eps = eigenvalue of (adjacency matrix)/4.
Energies are in eV, with the hybrid energy as zero.
The levels come from diagonalizing the hopping matrix built entry by entry.
"""
import itertools
import numpy as np
from scipy import constants

NEIGHBOURS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def diamond_partners(cells=2):
    """Bond partner of every hybrid in a periodic diamond supercell."""
    size = 4 * cells
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    sites_a = [tuple((4 * np.array(c) + f) % size)
               for c in itertools.product(range(cells), repeat=3) for f in fcc]
    sites_b = [tuple((np.array(s) + 1) % size) for s in sites_a]
    index_b = {s: len(sites_a) + i for i, s in enumerate(sites_b)}
    partner = -np.ones(8 * len(sites_a), dtype=int)
    for i, site in enumerate(sites_a):
        for j, step in enumerate(NEIGHBOURS):
            other = index_b[tuple((np.array(site) + step) % size)]
            partner[4 * i + j] = 4 * other + j
            partner[4 * other + j] = 4 * i + j
    assert partner.min() >= 0
    return partner


def adjacency(partner):
    n_atoms = len(partner) // 4
    matrix = np.zeros((n_atoms, n_atoms))
    for a, b in enumerate(partner):
        matrix[a // 4, b // 4] += 1
    return matrix


def switch_bonds(partner, switches, seed):
    """Random re-pairing of bonds; every atom keeps four distinct neighbours."""
    rng = np.random.default_rng(seed)
    new = partner.copy()
    done = 0
    while done < switches:
        a, c = rng.integers(len(new), size=2)
        b, d = new[a], new[c]
        if len({a, b, c, d}) < 4 or a // 4 == c // 4 or b // 4 == d // 4:
            continue
        if c // 4 in new[4 * (a // 4):4 * (a // 4) + 4] // 4:
            continue
        if d // 4 in new[4 * (b // 4):4 * (b // 4) + 4] // 4:
            continue
        new[a], new[c], new[b], new[d] = c, a, d, b
        done += 1
    links = adjacency(new)
    assert links.max() == 1 and np.all(links.sum(axis=1) == 4)
    assert np.trace(links) == 0
    return new


def hamiltonian(partner, v1, v2):
    """v2 is one number, or an array with one value per hybrid."""
    size = len(partner)
    v2 = np.broadcast_to(v2, size)
    h = np.zeros((size, size))
    for atom in range(size // 4):
        for j in range(4):
            for k in range(4):
                if j != k:
                    h[4 * atom + j, 4 * atom + k] = v1
    for a in range(size):
        h[a, partner[a]] += v2[a]
    assert np.allclose(h, h.T)
    return h


def filled_gap(levels):
    """Gap above the lower half of the levels (four electrons per atom)."""
    half = len(levels) // 2
    return levels[half] - levels[half - 1]


def predicted_levels(partner, v1, v2):
    eps = np.linalg.eigvalsh(adjacency(partner) / 4)
    n = len(eps)
    plus, minus = np.abs(eps - 1) < 1e-9, np.abs(eps + 1) < 1e-9
    inner = eps[~(plus | minus)]
    root = np.sqrt(v2**2 + 4 * v1**2 + 4 * v1 * v2 * inner)
    return np.sort(np.concatenate([
        v1 + root, v1 - root,
        np.full(plus.sum(), 3 * v1 + v2), np.full(minus.sum(), 3 * v1 - v2),
        np.full(n + minus.sum(), -v1 + v2),
        np.full(n + plus.sum(), -v1 - v2)]))


# Rough round carbon-like parameters (eV), bond length in nm
SP_SPLITTING = 8.0
SS, SP, PP, PI = -4.0, 4.5, 7.0, -2.2
BOND_NM = 0.154
V1 = -SP_SPLITTING / 4
V2 = (SS - 2 * np.sqrt(3) * SP - 3 * PP) / 4
half_window = abs(V2) - 2 * abs(V1)
bound = 2 * half_window
assert half_window > 0

diamond = diamond_partners()
n_atoms = len(diamond) // 4
networks = {"diamond": diamond,
            "5 switches": switch_bonds(diamond, 5, 1),
            "400 switches": switch_bonds(diamond, 400, 2)}
test_networks = list(networks.values()) + [
    switch_bonds(diamond, 400, seed) for seed in (3, 4)]

# Empty window, filling and full spectrum, for all signs and topologies
for net in test_networks:
    for v1, v2 in [(V1, V2), (-V1, V2), (V1, -V2), (-V1, -V2), (1.0, 2.2)]:
        levels = np.linalg.eigvalsh(hamiltonian(net, v1, v2))
        window = abs(v2) - 2 * abs(v1)
        assert np.min(np.abs(levels - v1)) > window - 1e-8
        assert np.sum(levels < v1) == 2 * n_atoms
        assert filled_gap(levels) > 2 * window - 1e-8
        assert np.allclose(levels, predicted_levels(net, v1, v2), atol=1e-6)
        if v1 * v2 < 0:
            assert abs(filled_gap(levels) - 2 * window) < 1e-7

# Below the threshold the half-filled gap can vanish
weak_gap = filled_gap(np.linalg.eigvalsh(hamiltonian(diamond, -2.0, -3.0)))
assert abs(weak_gap) < 1e-8
assert abs(filled_gap(np.linalg.eigvalsh(
    hamiltonian(networks["400 switches"], -2.0, 3.0)))) < 1e-8

print(f"s-p splitting = {SP_SPLITTING:.1f} eV")
print(f"ss, sp, pp-sigma, pp-pi couplings = {SS:.1f}, {SP:.1f}, "
      f"{PP:.1f}, {PI:.1f} eV")
print(f"bond length = {BOND_NM:.3f} nm")
print(f"V1 = {V1:.3f} eV")
print(f"V2 = {V2:.3f} eV")
print(f"ratio |V2|/|V1| = {abs(V2 / V1):.3f}")
print(f"guaranteed window = {V1 - half_window:.3f} to "
      f"{V1 + half_window:.3f} eV")
print(f"guaranteed gap = {bound:.3f} eV")
print(f"atoms per network = {n_atoms}, levels = {4 * n_atoms}")

# Actual edges: odd rings widen the gap when V1 and V2 have the same sign
for name, net in networks.items():
    levels = np.linalg.eigvalsh(hamiltonian(net, V1, V2))
    links = adjacency(net)
    eps_min = np.linalg.eigvalsh(links / 4)[0]
    odd_walks = sum(np.trace(np.linalg.matrix_power(links, p))
                    for p in (3, 5, 7, 9, 11))
    gap = filled_gap(levels)
    formula = half_window + np.sqrt(V2**2 + 4 * V1**2 + 4 * V1 * V2 * eps_min)
    assert abs(gap - formula) < 1e-6
    if name == "diamond":
        assert odd_walks == 0 and abs(gap - bound) < 1e-6
    else:
        assert odd_walks > 0 and gap > bound + 1e-4
    print(f"{name}: lowest eps = {eps_min:.4f}")
    print(f"{name}: filled edge = {levels[2 * n_atoms - 1]:.3f} eV, "
          f"empty edge = {levels[2 * n_atoms]:.3f} eV, gap = {gap:.3f} eV")
print(f"diamond network, V1 = -2 eV, V2 = -3 eV: gap = {abs(weak_gap):.3f} eV")

# Bond-length spread: coupling taken to fall as the inverse square of length
disordered = networks["400 switches"]
rng = np.random.default_rng(7)
SPREAD = 0.05
bond_v2 = np.zeros(4 * n_atoms)
for a, b in enumerate(disordered):
    if a < b:
        bond_v2[[a, b]] = V2 / (1 + rng.uniform(-SPREAD, SPREAD))**2
levels = np.linalg.eigvalsh(hamiltonian(disordered, V1, bond_v2))
varied_bound = 2 * (np.min(np.abs(bond_v2)) - 2 * abs(V1))
assert np.min(np.abs(levels - V1)) > varied_bound / 2 - 1e-8
assert np.sum(levels < V1) == 2 * n_atoms
print(f"bond-length spread = +/-{100 * SPREAD:.0f} %")
print(f"smallest |V2| with spread = {np.min(np.abs(bond_v2)):.3f} eV")
print(f"guaranteed gap with spread = {varied_bound:.3f} eV")
print(f"computed gap with spread = {filled_gap(levels):.3f} eV")

# One cut bond: two dangling hybrids
residual = np.sqrt(3) * abs(V1)
assert residual < abs(V2) - 3 * abs(V1)
for net in test_networks:
    cut_v2 = np.full(4 * n_atoms, V2)
    cut_v2[[0, net[0]]] = 0.0
    levels = np.linalg.eigvalsh(hamiltonian(net, V1, cut_v2))
    inside = levels[np.abs(levels - V1) < half_window - 1e-6]
    assert len(inside) == 2 and np.all(np.abs(inside) <= residual + 1e-9)
    assert np.sum(levels <= V1 - half_window + 1e-6) == 2 * n_atoms - 1
    if net is disordered:
        dangling = inside
print(f"cut bond, 400 switches: levels in window = {dangling[0]:.3f}, "
      f"{dangling[1]:.3f} eV")
print(f"cut bond: allowed distance from zero = {residual:.3f} eV")

# Neglected couplings: complete nearest-neighbour s-p model of diamond
angles = np.linspace(0, np.pi / 2, 13)
k_points = np.array(list(itertools.product(angles, repeat=3)))
full_hop = np.zeros((len(k_points), 4, 4), dtype=complex)
model_hop = np.zeros_like(full_hop)
for step in NEIGHBOURS:
    unit = step / np.sqrt(3)
    block = np.zeros((4, 4))
    block[0, 0] = SS
    block[0, 1:] = SP * unit
    block[1:, 0] = -SP * unit
    block[1:, 1:] = (PP - PI) * np.outer(unit, unit) + PI * np.eye(3)
    hybrid_a = np.concatenate([[1], step]) / 2
    hybrid_b = np.concatenate([[1], -step]) / 2
    assert abs(hybrid_a @ block @ hybrid_b - V2) < 1e-12
    phase = np.exp(1j * k_points @ step)[:, None, None]
    full_hop += phase * block
    model_hop += phase * V2 * np.outer(hybrid_a, hybrid_b)


def bloch_levels(hop):
    h = np.zeros((len(hop), 8, 8), dtype=complex)
    onsite = np.diag([3 * V1, -V1, -V1, -V1])
    h[:, :4, :4] = onsite
    h[:, 4:, 4:] = onsite
    h[:, :4, 4:] = hop
    h[:, 4:, :4] = np.conj(np.transpose(hop, (0, 2, 1)))
    return np.linalg.eigvalsh(h)


model_bands, full_bands = bloch_levels(model_hop), bloch_levels(full_hop)
model_gap = model_bands[:, 4].min() - model_bands[:, 3].max()
full_gap = full_bands[:, 4].min() - full_bands[:, 3].max()
neglected_norm = np.linalg.svd(full_hop - model_hop, compute_uv=False).max()
assert abs(model_gap - bound) < 1e-8
assert 0 < full_gap < model_gap
assert neglected_norm > half_window
print(f"diamond bands, model couplings only: gap = {model_gap:.3f} eV")
print(f"diamond bands, all nearest-neighbour s-p couplings: "
      f"gap = {full_gap:.3f} eV")
print(f"norm of neglected couplings = {neglected_norm:.3f} eV")
print(f"half of guaranteed gap = {half_window:.3f} eV")

# Threefold pair, temperature and field: order-of-magnitude estimates
pi_levels = np.linalg.eigvalsh(np.array([[-V1, PI], [PI, -V1]]))
assert abs(pi_levels[0] - V1) < half_window
TEMPERATURE_C, FIELD_MV_CM = 400.0, 10.0
thermal = constants.k * (TEMPERATURE_C + constants.zero_Celsius) / constants.e
field_v_nm = FIELD_MV_CM * 1e6 / constants.centi * constants.nano
drop = field_v_nm * BOND_NM
print(f"pair of threefold atoms: pi levels = {pi_levels[0]:.2f}, "
      f"{pi_levels[1]:.2f} eV, splitting = {np.ptp(pi_levels):.2f} eV")
print(f"thermal energy at {TEMPERATURE_C:.0f} C = {thermal:.3f} eV")
print(f"field = {FIELD_MV_CM:.0f} MV/cm, energy drop along one bond = "
      f"{drop:.3f} eV")
print(f"tilt length for the s-p model gap = {full_gap / field_v_nm:.2f} nm")
print(f"tilt length for the guaranteed gap = {bound / field_v_nm:.2f} nm")
print("all tests passed")
```

Output:

```
s-p splitting = 8.0 eV
ss, sp, pp-sigma, pp-pi couplings = -4.0, 4.5, 7.0, -2.2 eV
bond length = 0.154 nm
V1 = -2.000 eV
V2 = -10.147 eV
ratio |V2|/|V1| = 5.074
guaranteed window = -8.147 to 4.147 eV
guaranteed gap = 12.294 eV
atoms per network = 64, levels = 256
diamond: lowest eps = -1.0000
diamond: filled edge = -8.147 eV, empty edge = 4.147 eV, gap = 12.294 eV
5 switches: lowest eps = -0.9369
5 switches: filled edge = -8.147 eV, empty edge = 4.550 eV, gap = 12.697 eV
400 switches: lowest eps = -0.8246
400 switches: filled edge = -8.147 eV, empty edge = 5.213 eV, gap = 13.360 eV
diamond network, V1 = -2 eV, V2 = -3 eV: gap = 0.000 eV
bond-length spread = +/-5 %
smallest |V2| with spread = 9.212 eV
guaranteed gap with spread = 10.423 eV
computed gap with spread = 12.460 eV
cut bond, 400 switches: levels in window = -0.007, 0.008 eV
cut bond: allowed distance from zero = 3.464 eV
diamond bands, model couplings only: gap = 12.294 eV
diamond bands, all nearest-neighbour s-p couplings: gap = 6.933 eV
norm of neglected couplings = 6.680 eV
half of guaranteed gap = 6.147 eV
pair of threefold atoms: pi levels = -0.20, 4.20 eV, splitting = 4.40 eV
thermal energy at 400 C = 0.058 eV
field = 10 MV/cm, energy drop along one bond = 0.154 eV
tilt length for the s-p model gap = 6.93 nm
tilt length for the guaranteed gap = 12.29 nm
all tests passed
```
